# Equality of two Born charge formulas with ultrasoft and PAW augmentation, part 3

Two Born charges of a one-dimensional crystal have been proved equal: $Z^P=dp/d\lambda$ and $Z^F=d\Phi_\lambda/d\mathcal E$ at field $\mathcal E=0$. Here $\lambda=\tau_s$ moves one atom with its images, $p=\sum_sZ_s\tau_s-fX$, $F=E_{\rm KS}-\mathcal Ep$, $\Phi_\lambda=-dF/d\lambda$. Hartree atomic units; cell length $a$, reciprocal vectors $G$, ionic charges $Z_s$, $N_v$ bands of occupation $f$, zone average $\langle\cdot\rangle_k$.

Projectors $\beta_i$ and augmentation functions $Q_{ij}$ (charge $q_{ij}$, dipole $d_{ij}$) represent $o(x)$ by

$$\tilde o = o + \sum_R\sum_{ij}|\beta_{iR}\rangle\Big[\int o(x)\,Q_{ij}(x-\tau-R)\,dx\Big]\langle\beta_{jR}|. \tag{2}$$

$$S = 1+\sum_{R,ij}|\beta_{iR}\rangle q_{ij}\langle\beta_{jR}|,\qquad \tilde x = x+\sum_{R,ij}|\beta_{iR}\rangle\,[d_{ij}+(\tau+R)q_{ij}]\,\langle\beta_{jR}|, \tag{3}$$

$W=\sum_{ij}|\beta_i^k\rangle[q_{ij}\langle\beta_j'^k|-i\,d_{ij}\langle\beta_j^k|]$, where $\beta'$ carries the factor $i(x-\tau)$ in its projection; $\partial_kS=W+W^\dagger$, $\xi_n=(S\partial_k+W)u_n$, $X=\langle\sum_n\langle u_n|i\xi_n\rangle\rangle_k$.

The density $N=(n,\rho)=\mathcal N[\Gamma]$ is linear in $\Gamma_k=\sum_n|u_n\rangle\langle u_n|$; a potential $V$ has operator $\hat O[V]$, and

$$(V,\mathcal N[\Gamma]) = f\langle\operatorname{tr}\hat O_k[V]\,\Gamma_k\rangle_k. \tag{4}$$

$\mathcal K$ is the second derivative of $E_{\rm Hxc}[N]$, $V_{\rm Hxc}$ the first; $D^0$ is the constant nonlocal matrix in $H$, $E_{\rm ii}$ the ion-ion energy.

$Hu_n=\varepsilon_nSu_n$, $L_n=H-\varepsilon_nS$, $P_c=1-\sum_n|u_n\rangle\langle u_n|S$, $g_n=\sum_c|c\rangle\langle c|/(\varepsilon_c-\varepsilon_n)$ over empty states. Superscripts are first derivatives. The responses are $y_n=P_cu_n^\lambda$ and $z_n=u_n^{\mathcal E}=P_cz_n$, with

$$L_ny_n = -P_c^\dagger\big(r_n+\hat O[V^\lambda]u_n\big). \tag{9}$$

$r_n=(H_b^\lambda-\varepsilon_nS^\lambda)u_n$, $H_b^\lambda$ being $\partial_\lambda H$ at fixed $V_{\rm Hxc}$. $V^\lambda=\mathcal KN^\lambda$, $V^{\mathcal E}=\mathcal KN^{\mathcal E}$, $N^\lambda=N_c^\lambda+N_0^\lambda$: $N_c^\lambda$ comes from $y_n$; $N_0^\lambda=N_v^\lambda+N_x^\lambda$ from orthonormality and explicit motion of $\beta,Q$.

**Lemma 5.** $Z^P = Z_s-\Pi^P-fC$, where

$$\Pi^P = f\Big\langle\sum_n2\operatorname{Re}\langle y_n|i(SP_c\partial_ku_n+Wu_n)\rangle\Big\rangle_k,$$

$$C = \Big\langle\sum_n\Big[i\langle u_n|S^\lambda P_c\partial_ku_n\rangle+i\langle u_n|W^\lambda|u_n\rangle-i\sum_mS^\lambda_{nm}W_{mn}\Big]\Big\rangle_k. \tag{10}$$

**Lemma 7.** $Z^F=Z_s-\Pi^F-(V^{\mathcal E},N_0^\lambda)-fC$, $\Pi^F=f\langle\sum_n2\operatorname{Re}\langle z_n|r_n\rangle\rangle_k$.

**Theorem.** Under (A1) $S$ positive definite, (A2) gap and smooth periodic gauge, (A3) symmetric $\mathcal K$, no explicit position dependence in $E_{\rm Hxc}$, (A4) unique self-consistent response:

$$\Pi^P = \Pi^F+(V^{\mathcal E},N_0^\lambda), \tag{15}$$

**Sum rule.** $\sum_sZ^P_s=0$, or $\sum_s(\Pi^P_s+fC_s)=fN_v$.

**Proposition.** On $N_k$ points, spacing $b=2\pi/(N_ka)$, the discrete Berry-phase and force charges agree for a nondegenerate state with defined phase, because mixed derivatives of $F$ commute. Their mesh error has even powers of $b$.

## Remarks

**Remark 1 (what the theorem adds to the symmetry of mixed derivatives).** The argument of the Proposition shows that the two charges agree if both are exact derivatives of one functional. The theorem concerns the working formulas. Both use $P_c\partial_ku_n$, which needs no self-consistency; beyond that, one needs only the displacement response $y_n$ and the other only the field response $z_n$. Equation (15) shows where the terms go: $C$ is common to both, while $(V^{\mathcal E},N_0^\lambda)$ is explicit in the force form and enters the polarization form through $V^\lambda = \mathcal K(N_c^\lambda+N_0^\lambda)$ in (9). The force form yields the charges of all atoms from one self-consistent response per field direction.

**Remark 2 (limits).** If $Q_{ij} = 0$ and $E_{\rm Hxc}$ depends on $n$ alone, then $S = 1$, $W = 0$, $C = 0$ and $(V^{\mathcal E},N_0^\lambda) = 0$, and the formulas reduce to the norm-conserving ones, $Z_s-f\langle\sum2\operatorname{Re}\langle y_n|i\partial_ku_n\rangle\rangle_k = Z_s-f\langle\sum2\operatorname{Re}\langle z_n|H_b^\lambda|u_n\rangle\rangle_k$. If $q = d = 0$ but $Q$ has higher moments, $C$ vanishes while $N_x^\lambda$ does not. If $\mathcal K = 0$, then $\Pi^P = \Pi^F$ and $C$ is the only extra term beside the augmentation already inside $\xi$ and $r$.

**Remark 3 (the term $C$ for an isolated level).** For one real orbital $w$ on an isolated atom, $C = \langle w|\partial_\tau\tilde x|w\rangle-\langle w|S^\tau|w\rangle\langle w|\tilde x|w\rangle$. Let $c_i = \langle\beta_i|w\rangle$ and $c_i' = \langle\beta_i^\tau|w\rangle = \langle\beta_i|\partial_xw\rangle$, the last by partial integration of $-\partial_x\beta_i$. From (3), $\langle w|\partial_\tau\tilde x|w\rangle = \sum q_{ij}c_ic_j+2\sum c_i'(d_{ij}+\tau q_{ij})c_j$. Put the origin at the atom and take $w$ even, one even projector $s$, one odd projector $p$, $q$ diagonal and $d$ off-diagonal. Then $c_p = 0$, $c_s' = 0$, $\langle w|S^\tau|w\rangle = 2\sum c_i'q_{ij}c_j = 0$, and $C = q_{ss}c_s^2+2d_{sp}c_p'c_s$. The first term is the augmentation charge carried along with the atom. The second is the augmentation dipole that appears when the projectors move off the centre of the fixed orbital. For a positive orbital decreasing away from the centre and $\beta_p\propto+x$, $c_s>0$ and $c_p'<0$, so with $d_{sp}>0$ the second term opposes the first.

**Remark 4 (the equality does not validate $d$).** The proofs of Lemmas 2(b), 5, 6, 7 and of the theorem use $W$ only through $W+W^\dagger = \partial_kS$. Replacing $d$ in $W$ by any other real symmetric matrix, with $Q$ in the energy unchanged, preserves this relation, so the two forms still agree. For $d\to0$, the $d$ part of $iW$ is $|\beta\rangle d\langle\beta|$, so $fX\to fX-\sum d_{ij}\rho_{ij}$ and both charges shift by $+\sum d_{ij}\rho^\lambda_{ij}$. The occupations $\rho_{ij}$ do not change under a rigid translation, so the sum rule also survives. An error in the dipole moments, or incomplete PAW projectors, therefore still gives two equal charges that obey the sum rule, so neither check detects it, and the common value can differ from the all-electron one.

**Remark 5 (extensions and failures).** If $E_{\rm Hxc}$ depends explicitly on positions, as with a partial core density in exchange and correlation, add $\hat O[\partial_\lambda V_{\rm Hxc}|_N]$ to $H_b^\lambda$. In (9) this is the correct total derivative of $H$. In the force the new term is $-\partial_\lambda E_{\rm Hxc}|_N$, whose field derivative is $-(\partial_\lambda V_{\rm Hxc}|_N,N^{\mathcal E})$, and by (4) this equals the change of $-\Pi^F$. The theorem holds unchanged; the program does not include this case. The proof needs $N$ to be linear in $\Gamma_k$ and $E_{\rm Hxc}$ to be a function of it, so further components of that kind may be added to $N$. Where an occupied and an empty level touch at the same $k$, $g_n$ diverges. In a metal with a partly filled band $g_n$ can stay finite, because it contains only differences at equal $k$. However, the number of occupied orbitals then changes with $k$, the smooth periodic frame of (A2) does not exist, the Wannier functions are not localized, and a static macroscopic field cannot be held, so neither definition applies to a metal. If (A4) fails, the responses are not defined. If a response calculation uses a kernel that is not symmetric, or different kernels for the two perturbations, the last step of the proof fails. The result concerns the stated mean-field functional and says nothing about its distance from the interacting system.

**Remark 6 (three dimensions).** Take $x\to r_\alpha$, $\partial_k\to\partial/\partial k_\alpha$, $d\to d_\alpha$, $\lambda = \tau_{s\beta}$, $Z_s\to Z_s\delta_{\alpha\beta}$, $p_\alpha = \Omega P_\alpha$ with $\Omega$ the cell volume, and the normalized average over the zone. Every step carries over and gives $\Omega\,\partial P_\alpha/\partial\tau_{s\beta} = \partial\Phi_{s\beta}/\partial\mathcal E_\alpha$. The index $\alpha$ belongs to polarization and field and $\beta$ to displacement and force; no symmetry under $\alpha\leftrightarrow\beta$ is implied. The smooth periodic gauge of (A2) requires vanishing Chern numbers of the occupied manifold.

## Worked example: a two-atom chain

The program and its output follow this text. The model has round parameters and describes no material. The cell has $a = 6$ bohr, atom A at $0$ with $Z = 1$ and atom B at $2.52$ bohr with $Z = 3$, and two bands with $f = 2$. Each atom has the projectors $\beta_s = (\pi r^2)^{-1/4}e^{-x^2/2r^2}$ and $\beta_p = \sqrt2\,(x/r)\beta_s$ with $r = 0.7$ bohr. The augmentation functions are $Q_{ij} = (q_{ij}+d_{ij}x/w^2)\,g_w(x)$ with $g_w$ a normalized Gaussian of width $w = 0.5$ bohr; since $\int x^2g_w = w^2$ and odd moments vanish, their moments are $q_{ij}$ and $d_{ij}$. The values are $q = 0.4, 0.2$ ($s$, $p$ on A) and $0.5, 0.3$ (on B), $d_{sp} = 0.15$ and $0.2$ bohr, and $D^0 = -0.3$ Ha for $s$ and $+0.3$ Ha for $p$. Positive $q$ ensures (A1). These $Q_{ij}$ are not built from partial waves, so the example tests the one-dimensional working formulas built on equation (2) and not the PAW origin of (2); the isolated-level formula of Remark 3 and the extensions of Remarks 5 and 6 are not part of it. The local potential of atom $s$ has components $-a^{-1}[0.5Z_s/G^2+V_s\sigma\sqrt{2\pi}]e^{-G^2\sigma^2/2}e^{-iG\tau_s}$ with depths $V_s = 1.0$ and $1.5$ Ha and $\sigma = 0.6$ bohr. The interaction is $E_{\rm Hxc} = (a/2)\sum_G\kappa_G|n_G|^2+\tfrac12U_1\sum_{ij}|\rho_{ij}|^2$ with $\kappa_G = 0.5/G^2-0.15$ Ha bohr and one-centre constant $U_1 = 0.1$ Ha; the $1/G^2$ terms are omitted at $G = 0$. The basis has 17 plane waves. The gap is $0.609$ Ha, and the augmentation charge $\sum q_{ij}\rho_{ij}$ is $1.228$ of the four electrons per cell. The six decimals below serve to compare formulas within the model.

The linear-response formulas on 32 points give, in units of $e$:

| term | A | B |
|---|---|---|
| $\Pi^P$ | 2.233630 | 1.504981 |
| $fC$ | 0.224394 | 0.036995 |
| $\Pi^F$ | 2.076701 | 1.336337 |
| $(V^{\mathcal E},N_0^\lambda)$ | 0.156929 | 0.168644 |

The three parts of $fC$ in the order of (10) add as $0.216435+0.007947+0.000012 = 0.224394$ for A and $0.055795-0.019416+0.000616 = 0.036995$ for B. Identity (15) reads $2.076701+0.156929 = 2.233630$ and $1.336337+0.168644 = 1.504981$, and is asserted to $10^{-8}$. Lemma 5 gives $Z^P_A = 1-2.233630-0.224394 = -1.458024$ and $Z^P_B = 3-1.504981-0.036995 = 1.458024$. Lemma 7 gives $Z^F_A = 1-2.076701-0.156929-0.224394 = -1.458024$ and $Z^F_B = 3-1.336337-0.168644-0.036995 = 1.458024$. The computed differences $Z^P-Z^F$ are $7.5\times10^{-15}$ and $-2.4\times10^{-13}$. A field of $2\times10^{-4}$ atomic units changes the force on B, to first order, by $1.45802\times2\times10^{-4} = 2.916\times10^{-4}$ Ha/bohr, which is $1.50\times10^{-2}$ eV/Å.

The independent values come from the definitions. The discrete Berry phase of self-consistent states with one atom displaced by $\pm5\times10^{-4}$ bohr, and the force of the Proposition in fields of $\pm2\times10^{-4}$ atomic units, give for B the same numbers on each mesh: $1.457733$, $1.457952$ and $1.458006$ for 16, 32 and 64 points, and their negatives for A. Their agreement is asserted to $10^{-5}$, which allows for the second-order error of the central differences. The force formula is itself tested against the position derivative of the stationary enthalpy: at a field of $0.002$ atomic units on 16 points both give $-0.1365285$ Ha/bohr on B. This force omits $E_{\rm ii}$, which does not affect the charges. The deviations of the mesh values from $1.458024$ are $0.000291$, $0.000072$ and $0.000018$, the first being $2\times10^{-4}$ relative to the charge. The ratio of the last two, from unrounded values, is $3.993$, against $4$ for a pure $b^2$ term; the program asserts that it lies between 3 and 5. Halving $b$ divides the $b^2$ term by 4, so $(4Z_{2N_k}-Z_{N_k})/3$ removes it: $(4\times1.457952-1.457733)/3 = 1.458025$ and $(4\times1.458006-1.457952)/3 = 1.458024$. The $b^4$ term is removed in the same way with the factor 16: $(16\times1.458024-1.458025)/15 = 1.458024$. This agrees with the linear-response value in the printed digits, and the asserted tolerance is $10^{-4}$.

For the sum rule, $\sum\Pi^P = 2.233630+1.504981 = 3.738611$ and $\sum fC = 0.224394+0.036995 = 0.261389$, which add to $4.000000 = fN_v$. The residue $Z_A+Z_B = 5.4\times10^{-8}$ is much larger than $Z^P-Z^F$. The equality of the two working formulas uses only linear algebra at each $k$ and the symmetry of the kernel, which hold exactly for a finite basis and mesh. The sum rule, applied to formula (10), also relies on the vanishing average of a total $k$-derivative, which a finite mesh satisfies up to exponentially small terms and a fixed set of plane waves satisfies only up to the breaking of periodicity in $k$ by the truncation. The program does not separate these two sources.

Leaving out terms has the following effects, with percentages relative to $|Z| = 1.458$. Without $C$ the polarization form gives $-1.233630$ and $1.495019$, errors of $15\%$ and $2.5\%$, and the sum is $0.261389$. Without $(V^{\mathcal E},N_0^\lambda)$ the force form gives $-1.301095$ and $1.626668$, errors of $11\%$ and $12\%$, which no longer match $Z^P$ and sum to $0.325573$. With $d$ removed from $W$ both forms give $-1.409501$ for A and $+1.409501$ for B; the program asserts that they agree with each other, obey the sum rule, and differ from the extrapolated Berry-phase value. The shift for A is $-1.409501+1.458024 = 0.048523$, or $3.3\%$, and by Remark 4 it equals $\sum d_{ij}\rho_{ij}^\lambda$ for the displacement of A.

Two features of the output need comment. The total $\sum fC = 0.261$ is much smaller than the augmentation charge $1.228$, so $C$ is not simply that charge carried along with the atoms. Remark 3 shows that for an isolated even orbital the dipole term opposes the charge term when $d_{sp}>0$, as in this model. In the chain the dipole terms also lower the sum, but they do not explain all of the difference: evaluating (10) with $d$ removed from $W$ gives $\sum fC = 0.918$, so they account for $0.656$ of the $0.966$ by which $\sum fC$ falls short of the augmentation charge. Also, if each atom carried two electrons rigidly the charges would be $1-2 = -1$ and $3-2 = +1$, whereas the electronic displacement is $2.458$ electrons per unit displacement of A and $1.542$ for B. The Wannier centres show how this arises: per unit displacement of B, the centre near B follows by only $0.916$ and the centre near A moves back by $0.145$, which gives $2(0.916-0.145) = 1.542$. Neither unequal bonds nor a net transfer of charge between the atoms is needed: with B at the midpoint, $\tau_B = 3$ bohr, the atomic populations do not change to first order by symmetry, and still $Z_B = 1.464$. The program does not print the centres or the midpoint value.

## Table of computed values

```
a = 6.0 bohr, tau = 0.00, 2.52 bohr, Z_ion = 1.0, 3.0 e, f = 2.0, bands = 2, PW = 17
well depths 1.0, 1.5 Ha, sigma 0.6, projector r 0.7, Q width 0.5 bohr
q diag (sA pA sB pB) = [0.4 0.2 0.5 0.3], d_sp = 0.15, 0.2 bohr
D0 diag = [-0.3  0.3 -0.3  0.3] Ha, U = 0.1 Ha, kernel 0.5/G^2 - 0.15 (Ha bohr, G in 1/bohr)
steps: d tau = 0.0005 bohr, dE = 0.0002 a.u.; band gap = 0.60942 Ha
augmentation charge per cell = 1.22785 electrons
force on B at E = 0.002 a.u., N=16: analytic -0.1365285, enthalpy difference -0.1365285 Ha/bohr
atom A (units of e, N=32 linear response)
  f 2Re i<Pc u^l|xi>        = 2.233630
  f C parts: S^l Pc du 0.216435, W^l 0.007947, -S^l W 0.000012
  f C                       = 0.224394
  f 2Re<u^E|H^l-eps S^l|u>  = 2.076701
  (V^E, N^l_0)              = 0.156929
  Z^P = -1.4580242, Z^F = -1.4580242, difference 7.5e-15
  finite diff N=16: Berry -1.457733, force/field -1.457733
  finite diff N=32: Berry -1.457952, force/field -1.457952
  finite diff N=64: Berry -1.458006, force/field -1.458006
  extrapolated: Berry -1.458024, force/field -1.458024
  d dropped from W: Z^P -1.409501, Z^F -1.409501
  Z^F without (V^E,N_0) = -1.301095, Z^P without C = -1.233630
atom B (units of e, N=32 linear response)
  f 2Re i<Pc u^l|xi>        = 1.504981
  f C parts: S^l Pc du 0.055795, W^l -0.019416, -S^l W 0.000616
  f C                       = 0.036995
  f 2Re<u^E|H^l-eps S^l|u>  = 1.336337
  (V^E, N^l_0)              = 0.168644
  Z^P = 1.4580243, Z^F = 1.4580243, difference -2.4e-13
  finite diff N=16: Berry 1.457733, force/field 1.457733
  finite diff N=32: Berry 1.457952, force/field 1.457952
  finite diff N=64: Berry 1.458006, force/field 1.458006
  extrapolated: Berry 1.458024, force/field 1.458024
  d dropped from W: Z^P 1.409501, Z^F 1.409501
  Z^F without (V^E,N_0) = 1.626668, Z^P without C = 1.495019
mesh error ratio N=32/N=64 = 3.993
sum of Z* = 5.4e-08 e, sum without C = 0.261389 e
field-induced force on B at E = 0.0002 a.u.: 2.9160e-04 Ha/bohr = 1.4995e-02 eV/A
```
